**How small must the discs be? The constriction length of a partially blocked electrode**

**The result and its premises**

Consider an insulating nitride film pierced by a regular array of gold plugs whose tops lie flush with the film. Gold discs of radius Ra are active, and the film between them passes no flux. Each disc is assigned a circular cylinder of solution of radius R0, with no flux through its side wall, so that πR0² is the area per disc. The blocked fraction is θ = 1 − Ra²/R0².

The reaction is O + e⁻ ⇌ R, with n = 1, and both species have the diffusion coefficient D. The solution initially contains O at concentration C and no R, with enough inert electrolyte that migration can be left out. Cathodic current is counted positive, z points from the surface into the solution, and ξ = F(E − E°′)/RT. The potential is swept at the rate v, which sets the diffusion length

ℓ = (DRT/Fv)^(1/2).

Amatore, Savéant and Tessier's result has two limits.

• For 2R0 ≪ ℓ, the wave is that of an electrode of the full geometric area. Its rate constant is kapp = k0(1 − θ), and a constriction length Λ acts in series with planar diffusion. For small discs Λ is close to Λ₀ = πR0²/(4Ra).

• For Ra ≪ ℓ ≪ R0, each disc works alone, and the wave has a plateau of 4FDC Ra/(πR0²) per geometric area.

The assumption examined here is "small discs", Ra ≪ R0, in the first limit. The condition 2R0 ≪ ℓ is kept throughout.

**Where the assumption enters**

Let c be the concentration of O, and let c̄ be its mean over the cross-section of the cylinder. No flux crosses the side wall, so c̄ obeys the planar diffusion equation. Write c̄₀ for its value at z = 0 and G for its gradient there. The current density per geometric area is then FDG.

The deviation c − c̄ consists of modes that decay into the solution. The slowest decays as exp(−x₁z/R0), where x₁ is the first positive zero of the Bessel function J₁. With Fv/RT as the rate at which concentrations change, the time derivative of this mode is smaller than its diffusion term by the factor R0²/(x₁²ℓ²). Dropping it leaves Laplace's equation near the discs, and there c̄ = c̄₀ + Gz.

Suppose that c has a uniform value c_a over the disc. The constriction length is defined by

c̄₀ − c_a = ΛG.

The rate law on the discs, averaged over the geometric area, is

DG = kapp e^(−αξ) [c_a − e^ξ c_R,a].

Because the diffusion coefficients are equal, c_R,a = c̄_R,₀ + ΛG. Elimination of the disc concentrations gives

DG = kapp e^(−αξ) (c̄₀ − e^ξ c̄_R,₀) / [1 + kapp e^(−αξ)(1 + e^ξ)Λ/D].

This is the boundary condition for planar diffusion to the full area. Nothing in it requires small discs. At E = E°′ it becomes DG = k_eff(c̄₀ − c̄_R,₀), with

1/k_eff = 1/kapp + 2Λ/D.

The assumption enters when Λ is evaluated. A single disc on an insulating plane, facing an unbounded half-space, receives the total flux 4DRaΔc when its concentration lies Δc below the distant value. Setting this equal to the flux πR0²DG of one cell gives Δc = GπR0²/(4Ra), hence Λ₀. This step replaces the cylinder by a half-space, and thereby ignores the neighbouring discs that the side wall represents.

**The cell problem without the half-space**

Let g(r) be the gradient ∂c/∂z at z = 0. It vanishes for r > Ra, and flux balance requires

∫₀^Ra g r dr = GR0²/2.

Inside the cylinder,

c = c̄₀ + Gz − Σ B_m J₀(x_m r/R0) exp(−x_m z/R0), m = 1, 2, …,

where J₁(x_m) = 0 ensures zero flux at r = R0. The orthogonality integral

∫₀^R0 J₀(x_m r/R0)² r dr = R0² J₀(x_m)²/2

gives the coefficients

B_m = 2/[x_m R0 J₀(x_m)²] · ∫₀^Ra g J₀(x_m r/R0) r dr.

Now compare the deficit s = c̄₀ − c with the deficit s_h that the same flux distribution g would cause in a half-space. Both have the normal derivative −g at z = 0. Their difference h = s − s_h therefore has zero normal derivative there. It can be continued evenly to negative z, where it remains harmonic, so it is smooth at the disc although s and s_h separately need not be.

The sole length in the dependence of h on the positions of source and observer is R0. Both positions enter symmetrically, as the product J₀(x_m r/R0) J₀(x_m r′/R0) in the mode sum shows. For an axisymmetric distribution, smoothness makes h even in r and in r′. Over the disc, h thus equals its central value for a central point sink, apart from relative changes of order (Ra/R0)².

**The central value**

For a point sink at the centre carrying the whole cell flux, the integral in B_m is GR0²/2. On the axis, with η = z/R0,

s + Gz = (GR0/2) Σ 2 exp(−x_m η)/[x_m J₀(x_m)²].

The half-space deficit of the same sink is GR0²/(2z) = (GR0/2)/η. Define the number κ by

κ = lim(η→0) { 1/η − Σ 2 exp(−x_m η)/[x_m J₀(x_m)²] }.

The central value of h is then −κGR0/2.

To evaluate κ, use the large-argument forms of the Bessel functions:

x_m = (m + 1/4)π + O(1/m),

2/[x_m J₀(x_m)²] = π + 3π/(8x_m²) + O(1/x_m⁴).

The constant part π gives a geometric series,

Σ π exp[−(m + 1/4)πη] = 1/η − 3π/4 + O(η).

The O(1/m) shifts of the zeros change this sum by a term of order η ln(1/η), which vanishes in the limit. What remains is a convergent series:

κ = 3π/4 − Σ { 2/[x_m J₀(x_m)²] − π }.

Its first five terms can be evaluated directly. For the rest, the leading form 3π/(8x_m²) is summed with the help of Σ 1/x_m² = 1/8. That sum follows from comparing the x³ term in the power series of J₁ with the product J₁(x) = (x/2) Π(1 − x²/x_m²). The result is

κ = 2.214.

**The first correction**

On the disc the deficit is s = s_h − κGR0/2. For a uniform disc concentration s_h = GπR0²/(4Ra), so

Λ = πR0²/(4Ra) − κR0/2

= Λ₀ [1 − (2κ/π)(Ra/R0) + O((Ra/R0)³)],

with 2κ/π = 1.409. There is no quadratic term in the bracket, because the variation of h over the disc begins at second order and its central value is already first order relative to Λ₀.

The sign has a direct meaning. The half-space formula counts the resistance of hemispherical spreading out to infinity. The part beyond a radius ρ contributes the length R0²/(2ρ). In the cylinder, the deviation from c̄ decays at distances well above R0/x₁ from the surface, and the planar diffusion that remains there is already counted in c̄. The subtracted length κR0/2 is equal in size to the hemispherical part beyond ρ = R0/κ.

The subtracted length κR0/2 does not contain Ra. Reducing the disc radius at fixed spacing increases Λ₀ and leaves the subtraction unchanged. Since Ra/R0 = (1 − θ)^(1/2), the relative correction follows the square root of the open fraction. An open fraction of 1 % still gives a correction of 14.1 %. To bring the first-order correction below 5 %, R0/Ra must exceed 28.2.

**Size for an array of gold discs**

Take a model array with Ra = 100 nm and R0 = 500 nm, swept at 0.1 V/s and 298 K. The diffusion coefficient is assumed to be 10⁻⁵ cm²/s, and the intrinsic rate constant k0 is assumed to be 1 cm/s. The results below belong to this model.

The open fraction is 4 %, and the diffusion length ℓ is 16.0 µm. The factor R0²/(x₁²ℓ²) is 6.6 × 10⁻⁵, so the quasi-steady treatment of the cell is consistent with the chosen sweep rate.

The lengths are:

• small-disc formula: Λ₀ = 1.96 µm
• first correction: −κR0/2 = −0.553 µm
• corrected length: Λ = 1.41 µm

The correction is 28.2 % of Λ₀. A numerical solution of the same cell problem for this radius ratio, without expansion in Ra/R0, gives 1.42 µm. The higher terms therefore change the corrected length by less than 1 %.

Compared with the diffusion length of the sweep, the correction is smaller: κR0/(2ℓ) = 3.45 %. Its effect is larger when the wave is used to determine k0.

**Consequence for the rate constant**

With the corrected length, the model has

kapp = 0.0400 cm/s and k_eff = 0.0188 cm/s.

Suppose that k_eff has been obtained from the wave and that k0 is then calculated with Λ₀ in place of Λ. Too much transport resistance is subtracted. The inferred constant k_inf satisfies

1/[(1 − θ)k_inf] = 1/[(1 − θ)k0] − κR0/D,

or

k_inf = k0/(1 − k0/k*), k* = D/[(1 − θ)κR0].

Here k* = 2.26 cm/s, and the inferred value is 1.79 cm/s instead of 1 cm/s. As k0 approaches k* from below, the inferred constant diverges. Above k*, it is negative: the small-disc formula then assigns more resistance to transport than the whole interface possesses.

**Separating the correction from non-uniform disc kinetics**

A finite k0 allows the concentration to vary over each disc, so the premise of a uniform c_a must be checked separately. At E = E°′ the problem is linear. For a given total flux, the actual flux distribution minimises the sum of a diffusion functional and a surface-reaction functional. A uniform disc concentration minimises the first, and a uniform flux minimises the second.

The sum cannot lie below the two separate minima, and it cannot exceed its value for a uniform flux. The effective constriction length therefore lies between its values for uniform concentration and for uniform flux.

For a uniform gradient g on an isolated disc, the deficit at radius r is (2gRa/π)E(r²/Ra²), where E(m) is the complete elliptic integral of the second kind with parameter m. Its mean over the disc is 8gRa/(3π). With g = GR0²/Ra², the half-space length becomes 8R0²/(3πRa), which exceeds Λ₀ by

δ = Λ₀[32/(3π²) − 1].

The neighbour correction −κR0/2 is the same in both cases, because h at this order depends on the total flux and not on its distribution.

In the model array the upper bound δ is 0.159 µm. Non-uniformity can offset at most 28.7 % of the neighbour correction. Even at this bound, use of Λ₀ turns the assumed k0 of 1 cm/s into 1.46 cm/s. The overestimate therefore persists for every flux distribution that the finite rate constant can produce.

For this array, the constriction length to use with a uniform disc concentration is πR0²/(4Ra) − κR0/2. The apparent rate constant k0(1 − θ) needs no corresponding change, since it follows from the open area alone.